**Kjeldaas absorption edge of helicons: threshold field and cube-root law**

For a spherical Fermi surface and a wave along the static field, the collisionless edge is \(B_{\rm edge}=B_K+mc\omega/e\), with \(B_K^3=6\pi ncp_F^2\omega/e\). Here \(n\) is the electron density, \(p_F\) the Fermi momentum, \(m\) the carrier mass, \(\omega\) the angular frequency and \(e\) the elementary charge, in Gaussian units. The program asserts that the conductivity formula agrees with a memory integral along cyclotron orbits, and that absorption sets in where the Doppler condition is first met. It also solves the dispersion relation with numerical conductivity and asserts the threshold formula from 1 MHz to 1 GHz, including the small departure from the exponent 1/3. For rough lithium parameters at 100 MHz the edge lies at 7.85 T, against 6.85 T from the local helicon law. In the low-frequency limit, two real roots merge 0.55 % below \(B_K\), where undamped propagation at fixed frequency ends. The decay lengths show a sharp edge at \(\omega_c\tau=785\) and a gradual one at 15.7, where \(\omega_c\) is the cyclotron frequency and \(\tau\) the collision time. A further assertion confirms that stretching the Fermi surface by a factor \(s\) along the field, at fixed volume, changes the threshold by \(s^{-4/3}\).

## Program and output

```python
"""Kjeldaas absorption edge of helicons in a metal with a spherical Fermi surface.

Result under test (Gaussian units, wave along the static field B):
    B_edge = B_K + m c omega / e,   B_K^3 = 6 pi n c p_F^2 omega / e,
so that B_edge scales as omega^(1/3) when omega << omega_c.
The local helicon law alone would give B_0^3 = 4 pi n c p_F^2 omega / e.
Symbols: n density, e > 0 elementary charge, m carrier mass, p_F Fermi momentum,
v_F = p_F/m, omega_c = e B/(m c), nu collision rate, q wave number,
Omega = omega_c - omega - i nu, a = q v_F / Omega,
f(a) = nonlocal factor of the conductivity, sigma = -i n e^2 f(a)/(m Omega).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

# constants in Gaussian units
c = const.c * 100
e = const.e * const.c * 10
hbar = const.hbar * 1e7
m_e = const.m_e * 1e3
k_B = const.k * 1e7
erg_per_eV = const.e * 1e7
gauss_per_tesla = 1e4

# rough inputs in the regime of lithium
n = 4.7e22
mass = 2.0 * m_e
temperature = 4.0
frequency = 100e6
mobility_real, mobility_ideal = 2e4, 1e6       # cm^2/(V s)
stretch = 1.05                                 # assumed distortion along B

k_F = (3 * np.pi**2 * n) ** (1 / 3)
p_F = hbar * k_F
v_F = p_F / mass
E_F = p_F**2 / (2 * mass)
omega = 2 * np.pi * frequency
nodes, weights = np.polynomial.legendre.leggauss(600)


def factor_closed(a):
    """Closed form of f(a); complex a must lie in the upper half plane."""
    return 3 / (2 * a**2) - 3 * (1 - a**2) / (4 * a**3) * np.log((1 + a) / (1 - a))


def conductivity(q, w, w_c, nu, m):
    """Conductivity by quadrature over the Fermi sphere."""
    speed = p_F / m
    integrand = (1 - nodes**2) / (w_c - w - 1j * nu + q * speed * nodes)
    return -1j * 3 * n * e**2 / (4 * m) * np.sum(weights * integrand)


def field_local(w):
    return (4 * np.pi * n * c * p_F**2 * w / e) ** (1 / 3)


def field_kjeldaas(w):
    return (6 * np.pi * n * c * p_F**2 * w / e) ** (1 / 3)


# TEST: only electrons moving against the wave are driven resonantly
def driven_speed(v_z, w=0.3, q=1.0, t_end=200.0):
    def motion(t, v):
        phase = q * v_z * t - w * t
        return [-np.cos(phase) - v[1], np.sin(phase) + v[0]]
    sol = solve_ivp(motion, (0, t_end), [0, 0], rtol=1e-8, atol=1e-8)
    return np.max(np.hypot(sol.y[0], sol.y[1]))


speed_against, speed_along = driven_speed(-0.7), driven_speed(0.7)
assert abs(speed_against / 200 - 1) < 1e-3
assert speed_along < 2

# TEST: conductivity from the memory integral along true orbits (e=n=m=v_F=1)
w_t, nu_t, q_t = 0.3, 0.2, 0.8
times = np.linspace(0, 120, 4801)
lorentz = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 0]], float)
back_step = expm(-lorentz * (times[1] - times[0]))
E_vec = np.array([1, 1j, 0])
rows = np.empty((len(times), 3), complex)
rows[0] = E_vec
for k in range(1, len(times)):
    rows[k] = rows[k - 1] @ back_step
x_s, w_s = np.polynomial.legendre.leggauss(80)
phi = 2 * np.pi * np.arange(6) / 6
rho = np.sqrt(1 - x_s**2)
v0 = np.array([np.outer(rho, np.cos(phi)), np.outer(rho, np.sin(phi)),
               np.outer(x_s, np.ones(6))])
memory = np.exp(np.outer(times, 1j * w_t - nu_t - 1j * q_t * x_s))
history = np.tensordot(rows, v0, axes=(1, 0)) * memory[:, :, None]
response = simpson(history, x=times, axis=0)
j_x, j_y = [3 * np.sum(w_s / 2 * np.mean(v0[i] * response, axis=1)) for i in (0, 1)]
sigma_orbits = (j_x - 1j * j_y) / (E_vec[0] - 1j * E_vec[1])
Omega_t = 1 - w_t - 1j * nu_t
sigma_formula = -1j * factor_closed(q_t / Omega_t) / Omega_t
assert abs(sigma_orbits / sigma_formula - 1) < 1e-5
assert abs(j_x + 1j * j_y) < 1e-8 * abs(j_x)

# TEST: value at the edge, and absorption only beyond it
factor_edge = 0.75 * quad(lambda x: (1 - x**2) / (1 + x), -1, 1)[0]
assert abs(factor_edge - 1.5) < 1e-9


def imaginary_factor(a, loss=1e-4):
    """Im f by quadrature, with a weak collision rate in units of omega_c-omega."""
    g = lambda x: 0.75 * (1 - x**2) * loss / ((1 + a * x)**2 + loss**2)
    pts = [-1 / a] if a > 1 else None
    return quad(g, -1, 1, points=pts, limit=500)[0]


for a_test in (1.1, 1.3, 2.0):
    expected = 3 * np.pi * (a_test**2 - 1) / (4 * a_test**3)
    assert abs(imaginary_factor(a_test) - expected) < 2e-3
assert imaginary_factor(0.9) < 1e-3


# TEST: threshold from the full dispersion relation, with numerical conductivity
def edge_field(w, m):
    def mismatch(log_B):
        w_c = e * np.exp(log_B) / (m * c)
        q = (w_c - w) * m / p_F
        right = w**2 + 4j * np.pi * w * conductivity(q, w, w_c, 0.0, m)
        return (c * q)**2 / right.real - 1
    guess = np.log(field_kjeldaas(w))
    return np.exp(brentq(mismatch, guess - 1, guess + 1, xtol=1e-13, rtol=1e-14))


freqs = np.array([1e6, 1e7, 1e8, 1e9])
edges = np.array([edge_field(2 * np.pi * fr, mass) for fr in freqs])
for fr, B in zip(freqs, edges):
    w = 2 * np.pi * fr
    assert abs(B / (field_kjeldaas(w) + mass * c * w / e) - 1) < 1e-6
exponent = np.polyfit(np.log(freqs), np.log(edges), 1)[0]
assert abs(exponent - 1 / 3) < 1e-3
w_top, h = 2 * np.pi * 1e9, 0.02
local_exponent = np.log(edge_field(w_top * np.exp(h), mass)
                        / edge_field(w_top * np.exp(-h), mass)) / (2 * h)
ratio_top = w_top * mass * c / (e * edges[-1])
assert abs(local_exponent - 1 / 3 - 2 * ratio_top / 3) < 1e-5
B_edge = edges[2]
B_light = edge_field(omega, m_e)
assert abs((B_edge - B_light) / ((mass - m_e) * c * omega / e) - 1) < 1e-3

# TEST: merging of two real roots just before a = 1
fold = minimize_scalar(lambda a: factor_closed(a) / a**2, bounds=(0.8, 0.99999),
                       method="bounded", options={"xatol": 1e-10})
a_fold, h_fold = fold.x, fold.fun
a_grid = np.linspace(0.3, 1 - 1e-5, 4000)
h_grid = np.array([0.75 * np.sum(weights * (1 - nodes**2) / (1 + a * nodes)) / a**2
                   for a in a_grid])
assert abs(h_grid.min() - h_fold) < 1e-5
count = lambda level: int(np.sum(np.diff(np.sign(h_grid - level)) != 0))
roots_above, roots_between, roots_below = (
    count(1.6), count((h_fold + 1.5) / 2), count(h_fold - 0.005))
assert (roots_above, roots_between, roots_below) == (1, 2, 0)
B_fold = field_local(omega) * h_fold ** (1 / 3)


# Damped helicon: follow the root from strong collisions to the wanted rate
def helicon_q(B, mobility):
    w_c = e * B / (mass * c)
    plasma2 = 4 * np.pi * n * e**2 / mass
    tau = mobility * 1e-4 * (mass * 1e-3) / const.e
    a = None
    for nu in np.geomspace(3 * w_c, 1 / tau, 200):
        Om = w_c - omega - 1j * nu
        if a is None:
            a = np.sqrt(plasma2 * omega / Om) / c * v_F / Om
        eq = lambda y: y**2 - (v_F / (c * Om))**2 * (
            omega**2 + plasma2 * omega * factor_closed(y) / Om)
        for _ in range(40):
            d = 1e-6
            step = eq(a) * 2 * d / (eq(a + d) - eq(a - d))
            a = a - step
            if abs(step) < 1e-11:
                break
    q = a * Om / v_F
    right = omega**2 + 4j * np.pi * omega * conductivity(q, omega, w_c, 1 / tau, mass)
    assert abs((c * q)**2 / right - 1) < 1e-5
    assert q.real > 0 and q.imag > 0
    return q


fractions = (1.30, 1.10, 1.05, 1.00, 0.95, 0.90)
q_real = {r: helicon_q(r * B_edge, mobility_real) for r in fractions}
q_ideal = {r: helicon_q(r * B_edge, mobility_ideal) for r in fractions}
jump_real = q_real[0.95].imag / q_real[1.05].imag
jump_ideal = q_ideal[0.95].imag / q_ideal[1.05].imag
assert jump_ideal > 8 and jump_real < 0.5 * jump_ideal


# TEST: spheroidal surface of equal volume, threshold from its orbit areas
def spheroid_edge(s):
    P, perp2 = s * p_F, p_F**2 / s
    area = lambda p: np.pi * perp2 * (1 - (p / P)**2)
    d = 1e-3 * P
    drift = lambda p: -(area(p + d) - area(p - d)) / (4 * np.pi * d)
    p = P * nodes
    carriers = np.sum(weights * P * 2 * area(p) / (1 + drift(p) / drift(P)))
    carriers /= (2 * np.pi * hbar)**3
    balance = lambda B: (c * e * B / (c * drift(P)))**2 * B \
        / (4 * np.pi * omega * e * c * carriers) - 1
    return brentq(balance, 0.3 * B_edge, 3 * B_edge, rtol=1e-13)


spheroid_ratio = spheroid_edge(stretch) / spheroid_edge(1.0)
assert abs(spheroid_edge(1.0) / field_kjeldaas(omega) - 1) < 1e-8
assert abs(spheroid_ratio - stretch ** (-4 / 3)) < 1e-8

# sizes of neglected effects, for the numbers of the example
w_c_edge = e * B_edge / (mass * c)
q_edge = (w_c_edge - omega) / v_F
tau_real = mobility_real * 1e-4 * (mass * 1e-3) / const.e
tau_ideal = mobility_ideal * 1e-4 * (mass * 1e-3) / const.e
breakdown_gap = np.sqrt(hbar * w_c_edge * E_F) / erg_per_eV
lattice = (2 / n) ** (1 / 3)
zone_ratio = k_F / (np.sqrt(2) * np.pi / lattice)
T = gauss_per_tesla

print(f"density n = {n:.2e} cm^-3 (rough, lithium)")
print(f"carrier mass = {mass / m_e:.1f} m_e (rough)")
print(f"frequency = {frequency / 1e6:.0f} MHz; temperature = {temperature:.0f} K")
print(f"Fermi wave number = {k_F * 1e-7:.3f} nm^-1")
print(f"Fermi velocity = {v_F:.3e} cm/s")
print(f"Fermi energy (with this mass) = {E_F / erg_per_eV:.3f} eV")
print(f"driven speed at t=200, against wave = {speed_against:.2f} (model units)")
print(f"largest driven speed, along wave = {speed_along:.2f} (model units)")
print(f"conductivity from orbits = {sigma_orbits:.6f} (model units)")
print(f"conductivity from formula = {sigma_formula:.6f} (model units)")
print(f"nonlocal factor f(1) = {factor_edge:.6f}")
print(f"local estimate B_0 = {field_local(omega) / T:.4f} T")
print(f"low-frequency edge B_K = {field_kjeldaas(omega) / T:.4f} T")
print(f"ratio B_K/B_0 = {field_kjeldaas(omega) / field_local(omega):.4f}")
print(f"edge from full dispersion = {B_edge / T:.4f} T = {B_edge:.4e} G")
print(f"same edge with mass 1 m_e = {B_light / T:.4f} T")
for fr, B in zip(freqs, edges):
    print(f"edge at {fr / 1e6:.0f} MHz = {B / T:.4f} T")
print(f"fitted exponent, 1 MHz to 1 GHz = {exponent:.5f}")
print(f"local exponent at 1 GHz = {local_exponent:.5f}")
print(f"omega/omega_c at the 1 GHz edge = {ratio_top:.5f}")
print(f"merging point: a = {a_fold:.4f}, f/a^2 = {h_fold:.4f}")
print(f"low-frequency merging field = {B_fold / T:.4f} T")
print(f"low-frequency merging field below B_K by {100 * (1 - B_fold / field_kjeldaas(omega)):.2f} %")
print(f"real roots above/between/below = {roots_above}/{roots_between}/{roots_below}")
print(f"wavelength of the resonant root at the edge = {2 * np.pi / q_edge * 1e4:.3f} um")
print(f"omega_c at the edge = {w_c_edge:.3e} rad/s")
print(f"mobility real / ideal = {mobility_real:.0e} / {mobility_ideal:.0e} cm^2/Vs")
print(f"tau real / ideal = {tau_real * 1e12:.1f} / {tau_ideal * 1e12:.0f} ps")
print(f"omega_c tau real / ideal = {w_c_edge * tau_real:.1f} / {w_c_edge * tau_ideal:.0f}")
for r in fractions:
    print(f"amplitude decay length at {r:.2f} B_edge, real / ideal = "
          f"{1e4 / q_real[r].imag:.2f} / {1e4 / q_ideal[r].imag:.2f} um")
print(f"damping ratio 0.95 to 1.05 B_edge, real / ideal = {jump_real:.2f} / {jump_ideal:.1f}")
print(f"finite-frequency shift m c omega/e = {mass * c * omega / e / T * 1e3:.2f} mT")
print(f"displacement current share = {(omega / (c * q_edge))**2:.1e}")
print(f"k_B T/E_F = {k_B * temperature / E_F:.1e}")
print(f"hbar omega_c/E_F = {hbar * w_c_edge / E_F:.1e}")
print(f"edge change for 5 % stretch along B = {100 * (spheroid_ratio - 1):.2f} %")
print(f"gap with breakdown field equal to edge = {breakdown_gap * 1e3:.1f} meV")
print(f"k_F / distance to nearest bcc zone face = {zone_ratio:.3f}")
print("no test failed")
```

Running it gives:

```
density n = 4.70e+22 cm^-3 (rough, lithium)
carrier mass = 2.0 m_e (rough)
frequency = 100 MHz; temperature = 4 K
Fermi wave number = 11.165 nm^-1
Fermi velocity = 6.462e+07 cm/s
Fermi energy (with this mass) = 2.375 eV
driven speed at t=200, against wave = 200.00 (model units)
largest driven speed, along wave = 1.43 (model units)
conductivity from orbits = 0.844862-1.392740j (model units)
conductivity from formula = 0.844862-1.392740j (model units)
nonlocal factor f(1) = 1.500000
local estimate B_0 = 6.8476 T
low-frequency edge B_K = 7.8385 T
ratio B_K/B_0 = 1.1447
edge from full dispersion = 7.8457 T = 7.8457e+04 G
same edge with mass 1 m_e = 7.8421 T
edge at 1 MHz = 1.6888 T
edge at 10 MHz = 3.6390 T
edge at 100 MHz = 7.8457 T
edge at 1000 MHz = 16.9590 T
fitted exponent, 1 MHz to 1 GHz = 0.33391
local exponent at 1 GHz = 0.33614
omega/omega_c at the 1 GHz edge = 0.00421
merging point: a = 0.9809, f/a^2 = 1.4752
low-frequency merging field = 7.7951 T
low-frequency merging field below B_K by 0.55 %
real roots above/between/below = 1/2/0
wavelength of the resonant root at the edge = 5.890 um
omega_c at the edge = 6.900e+11 rad/s
mobility real / ideal = 2e+04 / 1e+06 cm^2/Vs
tau real / ideal = 22.7 / 1137 ps
omega_c tau real / ideal = 15.7 / 785
amplitude decay length at 1.30 B_edge, real / ideal = 40.60 / 2017.17 um
amplitude decay length at 1.10 B_edge, real / ideal = 23.02 / 1106.12 um
amplitude decay length at 1.05 B_edge, real / ideal = 17.84 / 798.67 um
amplitude decay length at 1.00 B_edge, real / ideal = 12.52 / 267.68 um
amplitude decay length at 0.95 B_edge, real / ideal = 8.60 / 10.79 um
amplitude decay length at 0.90 B_edge, real / ideal = 6.48 / 7.06 um
damping ratio 0.95 to 1.05 B_edge, real / ideal = 2.07 / 74.0
finite-frequency shift m c omega/e = 7.14 mT
displacement current share = 3.9e-12
k_B T/E_F = 1.5e-04
hbar omega_c/E_F = 1.9e-04
edge change for 5 % stretch along B = -6.30 %
gap with breakdown field equal to edge = 32.8 meV
k_F / distance to nearest bcc zone face = 0.877
no test failed
```
